# Ballistic current saturation with charge fixed at the barrier top: a numerical check

```python
"""Ballistic current of a nondegenerate 2D channel with fixed charge.

Result under test:  I/W = q n_s v_T tanh(q V / 2 k T),
                    v_T = sqrt(2 k T / (pi m_x)).
n_s: sheet density at the barrier top, held by the gate; V: drain voltage;
m_x: mass along transport; m_y: mass across it; eta: (source Fermi level
minus barrier top)/kT; u = qV/kT; N: 2D effective density of states.
SI units inside; engineering units in the printed output.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import brentq

q, k_B, hbar, m_e = sc.e, sc.k, sc.hbar, sc.m_e
T = 300.0
kT = k_B * T
V_th = kT / q


def nodes(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def thermal_velocity(m_x):
    return np.sqrt(2 * kT / (np.pi * m_x))


def state_density(m_x, m_y, valleys):
    return valleys * np.sqrt(m_x * m_y) * kT / (np.pi * hbar**2)


# ---- Test 1: collisionless trajectories, units kT = mass = 1 ----
def trajectory_ratio(u, height=3.0, dt=0.002, t_end=8.0):
    """Trace barrier-top states back in time to the contact that fills them.
    Returns net flux / (density * thermal velocity)."""
    speed, weight = nodes(0.0, 8.0, 60)
    state_v = np.concatenate([speed, -speed])
    weight = np.concatenate([weight, weight])
    x, v = np.zeros_like(state_v), -state_v

    def force(pos):
        h = np.where(pos < 0, height, height + u)
        return 2 * h * np.tanh(pos) / np.cosh(pos)**2

    f = force(x)
    for _ in range(int(round(t_end / dt))):
        v = v + 0.5 * dt * f
        x = x + dt * v
        f = force(x)
        v = v + 0.5 * dt * f
    assert np.all(np.abs(x) > 6)
    assert np.all((x < 0) == (state_v > 0))
    # equally doped contacts: same Maxwellian in local kinetic energy
    occupation = np.exp(-0.5 * v**2)
    flux = np.sum(weight * state_v * occupation)
    density = np.sum(weight * occupation)
    return flux / density / np.sqrt(2 / np.pi)


trajectory_error = 0.0
for u in (0.3, 1.0, 3.0):
    err = abs(trajectory_ratio(u) - np.tanh(u / 2))
    trajectory_error = max(trajectory_error, err)
assert trajectory_error < 2e-4   # time-step error of the integrator


# ---- Test 2: k-space integrals with numerically solved barrier ----
def half_space(eta, m_x, m_y, valleys, fermi=False):
    """Density and particle flux of the k_x > 0 states."""
    a, wa = nodes(0.0, 7.0, 60)
    b, wb = nodes(-7.0, 7.0, 100)
    sx, sy = np.sqrt(2 * m_x * kT) / hbar, np.sqrt(2 * m_y * kT) / hbar
    kx, ky = (a * sx)[:, None], (b * sy)[None, :]
    energy = hbar**2 * (kx**2 / m_x + ky**2 / m_y) / 2
    z = energy / kT - eta
    occ = 1 / (1 + np.exp(z)) if fermi else np.exp(-z)
    cell = 2 * valleys / (2 * np.pi)**2 * np.outer(wa * sx, wb * sy)
    return np.sum(cell * occ), np.sum(cell * occ * hbar * kx / m_x)


def direct_current(V, n_s, masses, eta=None):
    """Current per width; barrier found from the charge unless given."""
    u = V / V_th

    def excess(e):
        return (half_space(e, *masses)[0]
                + half_space(e - u, *masses)[0]) / n_s - 1

    if eta is None:
        eta = brentq(excess, -20, 5, xtol=1e-12)
    net = half_space(eta, *masses)[1] - half_space(eta - u, *masses)[1]
    return q * net, eta


m_t, m_l = 0.19 * m_e, 0.92 * m_e      # rough silicon masses
n_s = 8e11 * 1e4
kspace_error = 0.0
for masses in ((m_t, m_t, 2), (m_t, m_l, 2), (m_l, m_t, 2)):
    v = thermal_velocity(masses[0])
    n_plus, flux_plus = half_space(-1.0, *masses)
    assert abs(n_plus / (state_density(*masses) / 2 * np.exp(-1)) - 1) < 1e-8
    assert abs(flux_plus / n_plus / v - 1) < 1e-8
    eta_zero = direct_current(0.0, n_s, masses)[1]
    for V in (0.01, 0.05, 0.2):
        u = V / V_th
        current, eta = direct_current(V, n_s, masses)
        err = abs(current / (q * n_s * v * np.tanh(u / 2)) - 1)
        kspace_error = max(kspace_error, err)
        assert abs(eta - eta_zero - np.log(2 / (1 + np.exp(-u)))) < 1e-8
        frozen = direct_current(V, n_s, masses, eta_zero)[0]
        assert abs(frozen / (q * n_s * v / 2 * (1 - np.exp(-u))) - 1) < 1e-7
    small = 1e-5
    slope = direct_current(small, n_s, masses)[0] / small
    assert abs(slope / (q**2 * n_s * v / (2 * kT)) - 1) < 1e-5
assert kspace_error < 1e-7

# ---- Worked example: thin-body silicon, lowest subband ----
film, oxide, gate_length = 3e-9, 3e-9, 20e-9
masses = (m_t, m_t, 2)
v_T = thermal_velocity(m_t)
N = state_density(*masses)
C_G = 3.9 * sc.epsilon_0 / oxide
I_sat = q * n_s * v_T
G_0 = I_sat / (2 * V_th)
V_95 = brentq(lambda V: np.tanh(V / (2 * V_th)) - 0.95, 0, 1)
C_limit = q**2 * N / (2 * kT)


# ---- Statistics, gate capacitance and drain coupling together ----
def f_half(eta):
    s, w = nodes(0.0, 7.0, 80)
    return np.sum(w * 4 / np.sqrt(np.pi) * s**2 / (1 + np.exp(s**2 - eta)))


def full_current(V, fermi, capacitance, coupling):
    dens = (lambda e: np.log1p(np.exp(e))) if fermi else np.exp
    flux = f_half if fermi else np.exp
    u = V / V_th
    eta_0 = brentq(lambda e: N * dens(e) - n_s, -20, 5, xtol=1e-13)

    def charge_balance(e):
        density = N / 2 * (dens(e) + dens(e - u))
        gate = n_s + capacitance / q * (coupling * V - V_th * (e - eta_0))
        return (density - gate) / n_s

    e = brentq(charge_balance, -20, 8, xtol=1e-13)
    return q * N / 2 * v_T * (flux(e) - flux(e - u))


for eta in (-3.0, -0.5, 1.0):
    n_fd, j_fd = half_space(eta, *masses, fermi=True)
    assert abs(n_fd / (N / 2 * np.log1p(np.exp(eta))) - 1) < 1e-6
    assert abs(j_fd / (N / 2 * v_T * f_half(eta)) - 1) < 1e-6
V_on = 0.2
ideal_on = I_sat * np.tanh(V_on / (2 * V_th))
assert abs(full_current(V_on, False, 0, 0) / ideal_on - 1) < 1e-9
stiff = full_current(V_on, False, 1e6 * C_G, 0)
assert abs(stiff / (I_sat / 2 * (1 - np.exp(-V_on / V_th))) - 1) < 1e-4
coupling = 0.05                       # assumed, volt per volt; not derived from the geometry
r_fermi = full_current(V_on, True, 0, 0) / ideal_on
r_gate = full_current(V_on, False, C_G, 0) / ideal_on
r_drain = (full_current(V_on, False, C_G, coupling)
           / full_current(V_on, False, C_G, 0))
r_all = full_current(V_on, True, C_G, coupling) / ideal_on


# ---- Higher subbands in an infinite well ----
def well_energy(j, mass):
    return (np.pi * hbar * j / film)**2 / (2 * mass)


points = 600
h = film / (points + 1)
t_hop = hbar**2 / (2 * m_l * h**2)
levels = eigh_tridiagonal(np.full(points, 2 * t_hop) / q,
                          np.full(points - 1, -t_hop) / q,
                          eigvals_only=True, select='i', select_range=(0, 1))
for j in (1, 2):
    assert abs(levels[j - 1] * q / well_energy(j, m_l) - 1) < 1e-4
ground = well_energy(1, m_l)
population, carried = [], []
for m_z, mx, my in ((m_l, m_t, m_t), (m_t, m_t, m_l), (m_t, m_l, m_t)):
    for j in range(1, 9):
        p = state_density(mx, my, 2) * np.exp(-(well_energy(j, m_z)
                                               - ground) / kT)
        population.append(p)
        carried.append(p * thermal_velocity(mx))
upper_share = 1 - population[0] / sum(population)
r_bands = sum(carried) / sum(population) / v_T

# ---- Tunnelling and reflection at a smooth barrier ----
drop_length = 5e-9                    # barrier falls by kT over this length
barrier = 0.2 * q
width = drop_length / np.arctanh(np.sqrt(kT / barrier))


def quantum_factor(step):
    """Thermal transmission divided by its classical value (Numerov)."""
    E, w = nodes(barrier - 6 * kT, barrier + 25 * kT, 300)
    count = int(round(16 * width / step))
    x = np.linspace(8 * width, -8 * width, count + 1)
    d = x[0] - x[1]
    U = barrier / np.cosh(x / width)**2
    k = np.sqrt(2 * m_t * E) / hbar
    c = d**2 / 12 * 2 * m_t / hbar**2
    old, now = np.exp(1j * k * x[0]), np.exp(1j * k * x[1])
    for i in range(1, count):
        new = (2 * (1 - 5 * c * (E - U[i])) * now
               - (1 + c * (E - U[i - 1])) * old) / (1 + c * (E - U[i + 1]))
        old, now = now, new
    # split the wave at the far end into incident and reflected parts
    p0, p1 = np.exp(1j * k * x[-1]), np.exp(1j * k * x[-2])
    det = p0 / p1 - p1 / p0
    incident = (now / p1 - old / p0) / det
    reflected = (old * p0 - now * p1) / det
    trans = 1 / np.abs(incident)**2
    refl = np.abs(reflected / incident)**2
    assert np.max(np.abs(trans + refl - 1)) < 1e-3
    return np.sum(w * trans * np.exp(-(E - barrier) / kT)) / kT


r_tunnel = quantum_factor(0.05e-9)
assert abs(r_tunnel - quantum_factor(0.1e-9)) < 1e-3


# ---- Backscattering from two coupled fluxes ----
def two_flux(ratio, drain_in):
    """Slab of length ratio*(mean free path); source sends in unit flux.
    Returns net flux and (sum of fluxes) at both ends."""
    P = expm(np.array([[-1.0, 1.0], [-1.0, 1.0]]) * ratio)
    back = (drain_in - P[1, 0]) / P[1, 1]
    out = P[0, 0] + P[0, 1] * back
    return 1 - back, 1 + back, out + drain_in


mobility = 250e-4                     # rough thin-film value
mfp = 2 * V_th * mobility / v_T
net, left, right = two_flux(gate_length / mfp, 0.0)
diffusivity = v_T * net * gate_length / (left - right)
assert abs(diffusivity / (V_th * mobility) - 1) < 1e-9
trans_low = mfp / (mfp + gate_length)
trans_high = mfp / (mfp + drop_length)
u = 1e-4
net, left, _ = two_flux(gate_length / mfp, np.exp(-u))
r_scatter_low = net / left / np.tanh(u / 2)
assert abs(r_scatter_low / trans_low - 1) < 1e-3
net, left, _ = two_flux(drop_length / mfp, 0.0)
r_scatter_high = net / left
assert abs(r_scatter_high / (trans_high / (2 - trans_high)) - 1) < 1e-9

# ---- Series resistance ----
R_series = 200e-6                     # ohm metre, rough (both contacts)
R_ball = 1 / G_0
r_series = R_ball / (R_ball + R_series)
source_drop = R_series / 2 * I_sat
charge_loss = C_G * source_drop / (q * n_s)

# ---- Output ----
print(f"largest trajectory error in tanh: {trajectory_error:.1e}")
print(f"largest relative k-space error: {kspace_error:.1e}")
print(f"temperature: {T:.0f} K; kT/q: {V_th*1e3:.2f} mV")
print(f"masses m_t, m_l: {m_t/m_e:.2f}, {m_l/m_e:.2f} electron masses")
print(f"film, oxide, gate length: {film*1e9:.0f}, {oxide*1e9:.0f}, "
      f"{gate_length*1e9:.0f} nm")
print(f"sheet density n_s: {n_s*1e-4:.2e} cm^-2")
print(f"N/2: {N/2*1e-4:.3e} cm^-2")
print(f"gate capacitance C_G: {C_G*1e2:.3f} uF/cm2")
print(f"C_G kT/q^2: {C_G*V_th/q*1e-4:.3e} cm^-2")
print(f"upper capacitance limit: {C_limit*1e2:.2f} uF/cm2")
print(f"thermal velocity v_T: {v_T*1e2:.3e} cm/s")
print(f"saturation current: {I_sat:.1f} uA/um")
print(f"zero-bias conductance: {G_0*1e-3:.3f} mS/um")
print(f"ballistic resistance: {R_ball*1e6:.1f} ohm um")
print(f"voltage for 95 % of saturation: {V_95*1e3:.1f} mV")
print(f"largest barrier lowering kT ln2: {V_th*np.log(2)*1e3:.2f} meV")
print("V mV | tanh | I uA/um | n+ , n- 1e11 cm^-2 | barrier fall meV"
      " | fixed-barrier I uA/um")
for V in (0.01, 0.025, 0.05, 0.1, 0.2):
    u = V / V_th
    n_p = n_s / (1 + np.exp(-u))
    print(f"{V*1e3:.0f} | {np.tanh(u/2):.4f} | {I_sat*np.tanh(u/2):.1f} | "
          f"{n_p*1e-15:.3f} , {(n_s-n_p)*1e-15:.3f} | "
          f"{V_th*1e3*np.log(2/(1+np.exp(-u))):.2f} | "
          f"{I_sat/2*(1-np.exp(-u)):.1f}")
print(f"Current ratios to the ideal law at {V_on*1e3:.0f} mV:")
print(f"  degeneracy alone: {r_fermi:.3f}")
print(f"  finite gate capacitance alone: {r_gate:.3f}")
print(f"  assumed drain coupling {coupling*1e3:.0f} mV/V, extra factor: {r_drain:.3f}")
print(f"  these three together: {r_all:.3f}")
print(f"share of carriers in higher subbands (infinite well): {upper_share*100:.2f} %")
print(f"velocity ratio with higher subbands (infinite well): {r_bands:.4f}")
print(f"model barrier height: {barrier/q:.2f} eV; "
      f"kT-drop length: {drop_length*1e9:.0f} nm")
print(f"quantum/classical thermal transmission: {r_tunnel:.3f}")
print(f"mobility: {mobility*1e4:.0f} cm2/Vs; mean free path: "
      f"{mfp*1e9:.1f} nm")
print(f"backscattering ratio, low bias (two-flux, flat barrier): {r_scatter_low:.3f}")
print(f"backscattering ratio, saturation (two-flux, no acceleration): {r_scatter_high:.3f}")
print(f"series resistance: {R_series*1e6:.0f} ohm um; "
      f"low-bias current ratio: {r_series:.3f}")
print(f"source-side drop at ideal saturation: {source_drop*1e3:.1f} mV")
print(f"upper estimate of charge lost to it: {charge_loss*100:.1f} %")
print("all good")
```

Printed output:

```
largest trajectory error in tanh: 1.5e-06
largest relative k-space error: 5.1e-14
temperature: 300 K; kT/q: 25.85 mV
masses m_t, m_l: 0.19, 0.92 electron masses
film, oxide, gate length: 3, 3, 20 nm
sheet density n_s: 8.00e+11 cm^-2
N/2: 2.052e+12 cm^-2
gate capacitance C_G: 1.151 uF/cm2
C_G kT/q^2: 1.857e+11 cm^-2
upper capacitance limit: 12.72 uF/cm2
thermal velocity v_T: 1.234e+07 cm/s
saturation current: 158.2 uA/um
zero-bias conductance: 3.060 mS/um
ballistic resistance: 326.8 ohm um
voltage for 95 % of saturation: 94.7 mV
largest barrier lowering kT ln2: 17.92 meV
V mV | tanh | I uA/um | n+ , n- 1e11 cm^-2 | barrier fall meV | fixed-barrier I uA/um
10 | 0.1910 | 30.2 | 4.764 , 3.236 | 4.52 | 25.4
25 | 0.4491 | 71.0 | 5.796 , 2.204 | 9.59 | 49.0
50 | 0.7474 | 118.2 | 6.990 , 1.010 | 14.43 | 67.7
100 | 0.9591 | 151.7 | 7.836 , 0.164 | 17.38 | 77.4
200 | 0.9991 | 158.1 | 7.997 , 0.003 | 17.91 | 79.1
Current ratios to the ideal law at 200 mV:
  degeneracy alone: 1.058
  finite gate capacitance alone: 0.871
  assumed drain coupling 50 mV/V, extra factor: 1.082
  these three together: 0.976
share of carriers in higher subbands (infinite well): 1.02 %
velocity ratio with higher subbands (infinite well): 0.9986
model barrier height: 0.20 eV; kT-drop length: 5 nm
quantum/classical thermal transmission: 1.066
mobility: 250 cm2/Vs; mean free path: 10.5 nm
backscattering ratio, low bias (two-flux, flat barrier): 0.344
backscattering ratio, saturation (two-flux, no acceleration): 0.512
series resistance: 200 ohm um; low-bias current ratio: 0.620
source-side drop at ideal saturation: 15.8 mV
upper estimate of charge lost to it: 14.2 %
all good
```
